# Methyl sticking enhanced by atomic hydrogen: the dangling-bond balance and its saturation: a numerical check

```python
"""Methyl sticking on a hydrogen-terminated carbon film, enhanced by atomic H.

Result under test:  s(R) = s_inf * R / (R + R_half),
    s_inf = p_c*p_a/(p_a+p_h),   R_half = p_c/(p_a+p_h)
R    flux ratio, atomic hydrogen to methyl
p_a  probability that H hitting a closed site abstracts its hydrogen
p_h  probability that H hitting an open site (dangling bond) adds there
p_c  probability that methyl hitting an open site adds there
p_m  probability that methyl hitting a closed site abstracts its hydrogen
s    carbon additions per incident methyl; theta = fraction of open sites
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)
k_ev = k_joule / charge

# Rough typical parameters: soft a-C:H, remote methane/hydrogen plasma
p_a, p_h, p_c = 0.005, 0.12, 0.3
site_density = 1e15       # cm^-2
flux_methyl = 1e15        # cm^-2 s^-1
ratio = 10.0
temperature = 320.0       # K
film_carbon = 6e22        # cm^-3
flux_h = ratio * flux_methyl


def open_fraction(R, a=p_a, h=p_h, c=p_c, extra=0.0):
    """Derived formula; extra = other openings per methyl if all sites are closed."""
    return (a * R + extra) / ((a + h) * R + extra + c)


def fire_particles(R, a=p_a, h=p_h, c=p_c, m=0.0,
                   sites=40000, hits=700, burn=300):
    """Random particles strike sites one by one; reactions are counted."""
    is_open = np.zeros(sites, dtype=bool)
    n_methyl = n_stuck = n_h = n_h_reacted = n_opened = 0
    for hit in range(hits):
        is_h = rng.random(sites) < R / (1 + R)
        draw = rng.random(sites)
        opened = ~is_open & (draw < np.where(is_h, a, m))
        closed = is_open & (draw < np.where(is_h, h, c))
        if hit >= burn:
            n_h += int(is_h.sum())
            n_methyl += int((~is_h).sum())
            n_stuck += int((closed & ~is_h).sum())
            n_h_reacted += int(((opened | closed) & is_h).sum())
            n_opened += int(opened.sum())
        is_open ^= opened | closed
    return {"s": n_stuck / n_methyl,
            "error": np.sqrt(n_stuck) / n_methyl,
            "h_loss": n_h_reacted / max(n_h, 1),
            "share": n_stuck / n_opened}


def lattice_open_fraction(rows, cols, open_rate, close_rate, pairing=False):
    """Steady state of the full master equation on a periodic lattice.
    With pairing, a bond opened beside an open one joins it; both close."""
    n = rows * cols
    neighbours = []
    for i in range(n):
        r, c = divmod(i, cols)
        neighbours.append({((r + 1) % rows) * cols + c,
                           ((r - 1) % rows) * cols + c,
                           r * cols + (c + 1) % cols,
                           r * cols + (c - 1) % cols})
    size = 2 ** n
    gen = np.zeros((size, size))
    for state in range(size):
        for i in range(n):
            if state >> i & 1:
                moves = [(state ^ (1 << i), close_rate)]
            else:
                partners = [j for j in neighbours[i]
                            if pairing and state >> j & 1]
                if partners:
                    moves = [(state ^ (1 << j), open_rate / len(partners))
                             for j in partners]
                else:
                    moves = [(state | (1 << i), open_rate)]
            for target, rate in moves:
                gen[target, state] += rate
                gen[state, state] -= rate
    gen[-1, :] = 1.0
    rhs = np.zeros(size)
    rhs[-1] = 1.0
    prob = np.linalg.solve(gen, rhs)
    count = np.array([bin(state).count("1") for state in range(size)])
    return float(prob @ count) / n


def lattice_sticking(R, h=p_h):
    return p_c * lattice_open_fraction(3, 3, p_a * R, h * R + p_c)


s_inf = p_c * p_a / (p_a + p_h)
R_half = p_c / (p_a + p_h)


def sticking(R):
    return s_inf * R / (R + R_half)


theta = open_fraction(ratio)
s = sticking(ratio)

# Sticking counted particle by particle, from the rise to saturation
table = []
for R in (0.5, R_half, ratio, 100.0):
    run = fire_particles(R)
    assert abs(run["s"] - sticking(R)) < 5 * run["error"]
    table.append((R, sticking(R), run["s"], run["error"]))
    if R == ratio:
        example_run = run

# Hydrogen loss and the share of opened bonds taken by methyl
h_loss = p_a * (1 - theta) + p_h * theta
h_loss_limit = 2 * p_a * p_h / (p_a + p_h)
share = p_c / (p_h * ratio + p_c)
assert abs(example_run["h_loss"] / h_loss - 1) < 0.02
assert abs(example_run["share"] / share - 1) < 0.05

# Limits and double-reciprocal line, from the many-site master equation
assert abs(lattice_sticking(1e-3) / (p_a * 1e-3) - 1) < 1e-3
assert abs(lattice_sticking(1e5) / s_inf - 1) < 1e-4
R_fit = np.array([1.0, 4.0, 20.0])
s_fit = np.array([lattice_sticking(R) for R in R_fit])
slope, intercept = np.polyfit(1 / R_fit, 1 / s_fit, 1)
assert np.isclose(slope, 1 / p_a, rtol=1e-6)
assert np.isclose(intercept, 1 / s_inf, rtol=1e-6)

# Without hydrogen addition the ceiling is p_c, reached much later
no_add = fire_particles(ratio, h=0.0)
s_no_add = p_c * open_fraction(ratio, h=0.0)
assert abs(no_add["s"] - s_no_add) < 5 * no_add["error"]
assert abs(lattice_sticking(1e5, h=0.0) / p_c - 1) < 1e-3

# Relaxation time, from direct integration of the bond balance
tau = site_density / ((p_a + p_h) * flux_h + p_c * flux_methyl)


def balance(t, y):
    return (p_a * flux_h * (1 - y) - p_h * flux_h * y
            - p_c * flux_methyl * y) / site_density


path = solve_ivp(balance, (0, tau), [0.0], rtol=1e-10, atol=1e-13)
assert np.isclose(path.y[0, -1], theta * (1 - np.exp(-1)), rtol=1e-6)
renewal = site_density / (s * flux_methyl)
growth = s * flux_methyl / film_carbon * 1e7 * 3600     # nm/h

# Methyl abstraction: hydrogen lowers sticking if p_a*p_c < p_m*p_h
p_m_strong = 0.05
assert p_a * p_c < p_m_strong * p_h
reversed_case = []
for R in (0.0, ratio):
    run = fire_particles(R, m=p_m_strong)
    expected = p_c * open_fraction(R, extra=p_m_strong)
    assert abs(run["s"] - expected) < 5 * run["error"]
    reversed_case.append((expected, run["s"]))
assert reversed_case[1][1] < reversed_case[0][1]
p_m = 1e-4                # rough, effective hydrogen-free channel
assert p_a * p_c > p_m * p_h
s_free = p_c * open_fraction(0.0, extra=p_m)
s_with_m = p_c * open_fraction(ratio, extra=p_m)

# Erosion by hydrogen: net carbon gain per incident methyl
erosion = 1e-4            # carbon atoms removed per H atom, rough


def net_gain(R):
    return p_c * open_fraction(R) - erosion * R


R_best = np.sqrt(s_inf * R_half / erosion) - R_half
R_zero = s_inf / erosion - R_half
search = minimize_scalar(lambda R: -net_gain(R), bounds=(0.1, 100),
                         method="bounded", options={"xatol": 1e-8})
assert abs(search.x / R_best - 1) < 1e-3
assert np.isclose(brentq(net_gain, 20, 1000), R_zero, rtol=1e-8)

# Ions landing at random, each opening the site it hits if that is closed
flux_ion = 1e12           # cm^-2 s^-1, rough, remote plasma
s_ion = p_c * open_fraction(ratio, extra=flux_ion / flux_methyl)
flux_ion_equal = p_a * flux_h

# Pairing of neighbouring open bonds, strongest case, two lattice sizes
rates = (p_a * ratio, p_h * ratio + p_c)
theta_pair = lattice_open_fraction(3, 4, *rates, pairing=True)
theta_pair_small = lattice_open_fraction(3, 3, *rates, pairing=True)
assert abs(theta_pair / theta_pair_small - 1) < 0.01
assert theta_pair < theta

# Warmer surface with an assumed abstraction barrier
barrier, warming = 0.1, 20.0          # eV, K
factor = np.exp(barrier / k_ev * (1 / temperature
                                  - 1 / (temperature + warming)))
s_warm = p_c * open_fraction(ratio, a=p_a * factor)

# Thermal release of a methyl group beside an open site, rough barrier and
# attempt rate; site renewal is kept at its value for the example temperature
release_barrier, attempt = 1.6, 1e13  # eV, s^-1


def release_rate(T):
    return attempt * np.exp(-release_barrier / (k_ev * T))


T_release = brentq(lambda T: np.log(release_rate(T) * renewal), 250, 1500)
assert release_rate(temperature) * renewal < 1e-3


def change(new, old=s):
    return 100 * (new / old - 1)


print(f"Probabilities p_a, p_h, p_c: {p_a}, {p_h}, {p_c}")
print(f"Site density: {site_density:.1e} cm^-2")
print(f"Methyl flux: {flux_methyl:.1e} cm^-2 s^-1")
print(f"Hydrogen flux: {flux_h:.1e} cm^-2 s^-1; ratio R = {ratio:.0f}")
print(f"Surface temperature: {temperature:.0f} K")
print(f"Carbon density of film: {film_carbon:.1e} cm^-3")
print(f"Saturated open fraction: {p_a / (p_a + p_h):.4f}")
print(f"Saturated sticking s_inf: {s_inf:.5f}")
print(f"Half-saturation ratio R_half: {R_half:.2f}")
print(f"Ratio for 90 % of saturation: {9 * R_half:.1f}")
print(f"Open fraction at R = 10: {theta:.5f}")
print(f"Sticking at R = 10: {s:.5f} ({100 * s / s_inf:.1f} % of s_inf)")
print("R, s formula, s particle count, standard error:")
for row in table:
    print(f"  {row[0]:6.1f}  {row[1]:.5f}  {row[2]:.5f}  {row[3]:.5f}")
print(f"Reciprocal line: intercept {intercept:.3f}, slope {slope:.3f}")
print(f"Methyl share of opened bonds: {share:.4f}, "
      f"counted {example_run['share']:.4f}")
print(f"Hydrogen loss probability: {h_loss:.5f}, "
      f"counted {example_run['h_loss']:.5f}")
print(f"Hydrogen loss probability, large R: {h_loss_limit:.5f}")
print(f"No H addition, R = 10: s = {s_no_add:.5f}, "
      f"counted {no_add['s']:.5f}")
print(f"No H addition: ceiling {p_c:.2f}, R_half {p_c / p_a:.0f}")
print(f"Relaxation time: {tau:.3f} s")
print(f"Site renewal time: {renewal:.1f} s")
print(f"Growth rate without erosion: {growth:.2f} nm/h")
print(f"Reversed case p_m = {p_m_strong}: s formula, s counted")
print(f"  R = 0:  {reversed_case[0][0]:.5f}  {reversed_case[0][1]:.5f}")
print(f"  R = 10: {reversed_case[1][0]:.5f}  {reversed_case[1][1]:.5f}")
print("Neglected effects at R = 10:")
print(f"Methyl abstraction p_m = {p_m:.0e}: s(0) = {s_free:.3e}")
print(f"  s(10) = {s_with_m:.5f}, change {change(s_with_m):+.2f} %")
print(f"  enhancement s(10)/s(0) = {s_with_m / s_free:.1f}")
print(f"Erosion yield {erosion:.0e} per H: net gain {net_gain(ratio):.5f}")
print(f"  change of net growth {change(net_gain(ratio)):+.1f} %")
print(f"  best R = {R_best:.2f}, net gain there {net_gain(R_best):.5f}")
print(f"  net growth ends at R = {R_zero:.1f}")
print(f"Ion flux {flux_ion:.0e} cm^-2 s^-1: s change {change(s_ion):+.2f} %")
print(f"  ion flux equal to p_a*j_H: {flux_ion_equal:.1e} cm^-2 s^-1")
print(f"Strong pairing: open fraction {theta_pair:.5f}, "
      f"s change {change(theta_pair, theta):+.1f} %")
print(f"Barrier {barrier} eV, {warming:.0f} K warmer: p_a times "
      f"{factor:.3f}, s change {change(s_warm):+.1f} %")
print(f"Methyl release beside an open site, {release_barrier} eV, {attempt:.0e} s^-1: "
      f"{release_rate(temperature):.1e} s^-1 at 320 K")
print(f"  release matches site renewal at {T_release:.0f} K")
print("OK")
```

It prints:

```
Probabilities p_a, p_h, p_c: 0.005, 0.12, 0.3
Site density: 1.0e+15 cm^-2
Methyl flux: 1.0e+15 cm^-2 s^-1
Hydrogen flux: 1.0e+16 cm^-2 s^-1; ratio R = 10
Surface temperature: 320 K
Carbon density of film: 6.0e+22 cm^-3
Saturated open fraction: 0.0400
Saturated sticking s_inf: 0.01200
Half-saturation ratio R_half: 2.40
Ratio for 90 % of saturation: 21.6
Open fraction at R = 10: 0.03226
Sticking at R = 10: 0.00968 (80.6 % of s_inf)
R, s formula, s particle count, standard error:
     0.5  0.00207  0.00206  0.00001
     2.4  0.00600  0.00604  0.00004
    10.0  0.00968  0.00979  0.00008
   100.0  0.01172  0.01161  0.00027
Reciprocal line: intercept 83.333, slope 200.000
Methyl share of opened bonds: 0.2000, counted 0.2014
Hydrogen loss probability: 0.00871, counted 0.00875
Hydrogen loss probability, large R: 0.00960
No H addition, R = 10: s = 0.04286, counted 0.04288
No H addition: ceiling 0.30, R_half 60
Relaxation time: 0.645 s
Site renewal time: 103.3 s
Growth rate without erosion: 5.81 nm/h
Reversed case p_m = 0.05: s formula, s counted
  R = 0:  0.04286  0.04279
  R = 10: 0.01875  0.01868
Neglected effects at R = 10:
Methyl abstraction p_m = 1e-04: s(0) = 9.997e-05
  s(10) = 0.00970, change +0.19 %
  enhancement s(10)/s(0) = 97.0
Erosion yield 1e-04 per H: net gain 0.00868
  change of net growth -10.3 %
  best R = 14.57, net gain there 0.00885
  net growth ends at R = 117.6
Ion flux 1e+12 cm^-2 s^-1: s change +1.93 %
  ion flux equal to p_a*j_H: 5.0e+13 cm^-2 s^-1
Strong pairing: open fraction 0.02582, s change -19.9 %
Barrier 0.1 eV, 20 K warmer: p_a times 1.238, s change +22.8 %
Methyl release beside an open site, 1.6 eV, 1e+13 s^-1: 6.3e-13 s^-1 at 320 K
  release matches site renewal at 537 K
OK
```
